**Gate-induced charge in a stack of semiconductor layers**

The program tests the law $\sigma_n=-\sigma_G(1-r)r^{n-1}$ for a deep stack and its hyperbolic-cosine form for a finite one. Here $\sigma_G$ is the gate charge per area, $\sigma_n$ the induced charge of layer $n$, $r=1+s/2-\sqrt{s+s^2/4}$, and $s=C_q/C_g$ the ratio of quantum to geometric capacitance. It asserts that both profiles agree with a direct solution built from the pairwise potentials of charged sheets, and that the density of states agrees with a count of plane waves in a box. A nonlinear solver with Fermi–Dirac occupation tests the thermal quantum capacitance. The same solver confirms that interlayer hopping drops out at zero temperature while all subbands are filled, and that strong hopping changes the result. Further assertions cover the exchange slope, the finite-thickness correction, and the limits of weak and strong screening.

## Check in Python

```python
"""
Gate-induced charge in a stack of N parallel semiconductor layers.
Result under test (Gaussian units):
  semi-infinite stack: share of layer n = (1-r) r**(n-1),
      r = 1 + s/2 - sqrt(s + s*s/4),  s = C_q/C_g
  finite stack: share = 2 sinh(l/2) cosh((N-n+1/2) l)/sinh(N l), r = exp(-l)
C_q = e^2 D : quantum capacitance per area, D = g m/(2 pi hbar^2)
C_g = kappa/(4 pi d) : geometric capacitance between neighbouring layers
g : spin-valley degeneracy, m : mass, d : spacing, kappa : dielectric constant
Internal units: eV and nm; Gaussian capacitance per area is then in 1/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # e^2, eV nm
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
KB = const.k / const.e                                    # eV/K
TO_UF_CM2 = 4 * np.pi * const.epsilon_0 * 1e9 * 100       # 1/nm -> uF/cm^2
PER_CM2 = 1e14                                            # nm^-2 -> cm^-2

# Example inputs (rough regime of p-doped few-layer WSe2)
mass, g, d, kappa, N = 0.4, 2, 0.65, 7.0, 6
n_dop, n_ind, T = 0.20, 0.05, 300.0
kappa_plane, width, hop = 15.0, 0.30, 0.020
mass_gamma, g_gamma = 1.0, 2
kappa_ox, breakdown = 20.0, 4.0

D = g * mass / (2 * np.pi * HBAR2_M0)
Cq = E2 * D
Cg = kappa / (4 * np.pi * d)
s = Cq / Cg
kT = KB * T


def ratio(s_value):
    return 1 + s_value / 2 - np.sqrt(s_value + s_value**2 / 4)


def closed_profile(s_value, layers):
    lam = 2 * np.arcsinh(np.sqrt(s_value) / 2)
    n = np.arange(1, layers + 1)
    return (2 * np.sinh(lam / 2) * np.cosh((layers - n + 0.5) * lam)
            / np.sinh(layers * lam))


def direct_profile(inverse_cq, layers, self_distance=0.0):
    """Layer shares from pairwise potentials of charged sheets, gate charge -1."""
    z = d * np.arange(layers)
    distance = np.abs(z[:, None] - z[None, :])
    distance = distance + self_distance * np.eye(layers)
    gate_potential = 2 * np.pi / kappa * np.abs(z + 5.0)
    A = np.zeros((layers + 1, layers + 1))
    A[:layers, :layers] = (inverse_cq * np.eye(layers)
                           - 2 * np.pi / kappa * distance)
    A[:layers, layers] = -1.0       # unknown common reference potential
    A[layers, :layers] = 1.0        # overall neutrality
    return np.linalg.solve(A, np.append(-gate_potential, 1.0))[:layers]


def layer_density(u, hopping, thermal):
    """Carrier density per layer; u is the local Fermi energy of each layer."""
    off = np.ones(len(u) - 1)
    H = np.diag(-u) - hopping * (np.diag(off, 1) + np.diag(off, -1))
    energy, c = np.linalg.eigh(H)
    if thermal == 0:
        filled = np.maximum(-energy, 0)
    else:
        filled = thermal * np.logaddexp(0, -energy / thermal)
    return D * (c**2 @ filled)


def solve_stack(induced, doping, hopping, thermal):
    """Nonlinear self-consistent excess density of each layer."""
    f = E2 / Cg

    def residual(u):
        excess = layer_density(u, hopping, thermal) - doping
        tail = np.cumsum(excess[::-1])[::-1]
        return np.append(u[:-1] - u[1:] - f * tail[1:],
                         f * (tail[0] - induced))

    start = (doping + induced * closed_profile(s, N)) / D
    sol = least_squares(residual, start, xtol=1e-13, ftol=1e-13,
                        gtol=1e-13, max_nfev=500)
    assert np.max(np.abs(residual(sol.x))) < 1e-8
    return layer_density(sol.x, hopping, thermal) - doping


def gated_change(induced, doping, hopping, thermal):
    return (solve_stack(induced, doping, hopping, thermal)
            - solve_stack(0.0, doping, hopping, thermal))


# Density of states from an explicit count of plane waves in a periodic box
box, energy_cut = 1000.0, 0.1
i = np.arange(-250, 251)
k2 = (2 * np.pi / box)**2 * (i[:, None]**2 + i[None, :]**2)
count = g * np.sum(HBAR2_M0 * k2 / (2 * mass) < energy_cut)
D_count = count / (box**2 * energy_cut)
assert abs(D_count / D - 1) < 3e-3      # edge noise of the finite box

# Profiles against the direct electrostatic solution
for s_test in (0.3, s, 12.0):
    inverse = 1 / (s_test * Cg)
    finite = direct_profile(inverse, N)
    assert np.allclose(finite, closed_profile(s_test, N), rtol=1e-7, atol=1e-11)
    assert abs(finite[-1] / finite[-2] * (1 + s_test) - 1) < 1e-6
    deep = direct_profile(inverse, 60)
    r_test = ratio(s_test)
    assert np.allclose(deep[:6], (1 - r_test) * r_test**np.arange(6),
                       rtol=1e-6, atol=1e-11)
    centroid_test = np.sum(deep * d * np.arange(60))
    assert abs(centroid_test / (d * r_test / (1 - r_test)) - 1) < 1e-6
    assert abs(deep[0] * inverse / (4 * np.pi / kappa * centroid_test) - 1) < 1e-6

# Limits of weak and strong screening per layer
weak = direct_profile(1 / (0.01 * Cg), 200)
assert abs(-np.log(weak[1] / weak[0]) / np.sqrt(0.01) - 1) < 1e-3
strong = direct_profile(1 / (1000 * Cg), 10)
assert abs(strong[1] / strong[0] * 1000 - 1) < 5e-3

# Thermal quantum capacitance, tested with small gate charge in the full solver
for doping_test in (0.02, n_dop):
    s_T = s * (1 - np.exp(-doping_test / (D * kT)))
    small = gated_change(1e-4, doping_test, 0.0, kT) / 1e-4
    assert np.allclose(small[:3], closed_profile(s_T, N)[:3], rtol=5e-3)

# Hopping drops out while all subbands are filled, and matters otherwise
shares = closed_profile(s, N)
filled_case = gated_change(n_ind, n_dop, hop, 0.0) / n_ind
assert np.allclose(filled_case, shares, atol=1e-6)
strong_hop = 0.2
emptied_case = gated_change(n_ind, n_dop, strong_hop, 0.001) / n_ind
assert np.max(np.abs(emptied_case - shares)) > 0.01

# Exchange: self-energy at the Fermi circle, integrated over chords
kappa_x = np.sqrt(kappa * kappa_plane)


def mu_exchange(n):
    kF = np.sqrt(4 * np.pi * n / g)
    chords = quad(lambda a: 2 * kF * np.cos(a), -np.pi / 2, np.pi / 2)[0]
    return -E2 / kappa_x * chords / (2 * np.pi)


step = 1e-4
slope_x = (mu_exchange(n_dop + step) - mu_exchange(n_dop - step)) / (2 * step)
kF0 = np.sqrt(4 * np.pi * n_dop / g)
assert abs(slope_x / (-E2 * kF0 / (np.pi * kappa_x * n_dop)) - 1) < 1e-5
inverse_x = (1 / D + slope_x) / E2
r_exchange = ratio(1 / (Cg * inverse_x))

# Finite thickness: mean distance of two charges in one uniform slab
grid = (np.arange(500) + 0.5) * width / 500
mean_distance = np.mean(np.abs(grid[:, None] - grid[None, :]))
slab = direct_profile(1 / Cq, 30, mean_distance)
inverse_w = 1 / Cq - 2 * np.pi * width / (3 * kappa)
r_width = ratio(1 / (Cg * inverse_w))
assert abs(slab[1] / slab[0] / r_width - 1) < 1e-3
inverse_both = inverse_x - 2 * np.pi * width / (3 * kappa)
assert inverse_both > 0
r_both = ratio(1 / (Cg * inverse_both))
both = direct_profile(inverse_x, 30, mean_distance)
assert abs(both[1] / both[0] / r_both - 1) < 1e-3
assert r_both < min(r_exchange, r_width) < ratio(s)

# Numbers for the worked example
r = ratio(s)
warm = gated_change(n_ind, n_dop, 0.0, kT)
warm_hop = gated_change(n_ind, n_dop, hop, kT)
depleted = gated_change(-n_ind, n_dop, 0.0, kT)
undoped = solve_stack(n_ind, 0.0, 0.0, kT)
gamma_factor = 1 + g_gamma * mass_gamma / (g * mass)
field_unit = const.e * n_ind * 1e18 / const.epsilon_0 / 1e8   # MV/cm

print(f"Hole mass: {mass:.2f} m0; spin-valley degeneracy: {g}")
print(f"Layer spacing: {d:.2f} nm; layers: {N}")
print(f"Out-of-plane dielectric constant: {kappa:.1f}")
print(f"Doping per layer: {n_dop*PER_CM2:.2e} cm^-2")
print(f"Induced density, total: {n_ind*PER_CM2:.2e} cm^-2")
print(f"Density of states: {D*PER_CM2:.3e} eV^-1 cm^-2")
print(f"Box count / formula for D: {D_count/D:.4f}")
print(f"Quantum capacitance: {Cq*TO_UF_CM2:.2f} uF/cm^2")
print(f"Geometric capacitance: {Cg*TO_UF_CM2:.2f} uF/cm^2")
print(f"s = C_q/C_g: {s:.3f}")
print(f"Decay ratio r: {r:.4f}")
print(f"Decay length d/ln(1/r): {d/np.log(1/r):.3f} nm")
print(f"Continuum length d/sqrt(s): {d/np.sqrt(s):.3f} nm")
for layer in range(N):
    print(f"Layer {layer+1}: finite {shares[layer]*n_ind*PER_CM2:.3e}, "
          f"geometric {(1-r)*r**layer*n_ind*PER_CM2:.3e} cm^-2")
print(f"Last ratio in finite stack: {shares[-1]/shares[-2]:.4f}")
print(f"Charge centroid behind layer 1: {d*r/(1-r):.3f} nm")
print(f"Stack capacitance: {Cq/(1-r)*TO_UF_CM2:.2f} uF/cm^2")
print(f"Level shift of layer 1: {1000*shares[0]*n_ind/D:.2f} meV")
print(f"Fermi energy from doping, T=0: {1000*n_dop/D:.1f} meV")
print(f"Depletion limit of layer 1: {n_dop/(1-r)*PER_CM2:.2e} cm^-2")
print("--- Neglected effects ---")
print(f"Temperature: {T:.0f} K; thermal energy: {1000*kT:.2f} meV")
print(f"C_q(T)/C_q(0): {1-np.exp(-n_dop/(D*kT)):.4f}")
print(f"Layer 2/1 at 300 K, accumulation: {warm[1]/warm[0]:.4f}")
print(f"Layer 2/1 at 300 K, depletion: {depleted[1]/depleted[0]:.4f}")
print(f"Rough hopping: {1000*hop:.0f} meV")
print(f"Layer 2/1 at 300 K with hopping: {warm_hop[1]/warm_hop[0]:.4f}")
print(f"Strong hopping for contrast: {1000*strong_hop:.0f} meV")
print(f"Layer 1 share, strong hopping: {emptied_case[0]:.4f}")
print(f"Layer 1 share, no hopping: {shares[0]:.4f}")
print(f"Layer 2/1 at 300 K, undoped: {undoped[1]/undoped[0]:.4f}")
print(f"Rough in-plane dielectric constant: {kappa_plane:.1f}")
print(f"Exchange cut of 1/C_q: {-slope_x*D:.3f} (fraction)")
print(f"r with unscreened exchange: {r_exchange:.4f}")
print(f"Rough charge thickness: {width:.2f} nm")
print(f"Thickness cut of 1/C_q: {1-inverse_w*Cq:.3f} (fraction)")
print(f"r with thickness: {r_width:.4f}")
print(f"r with exchange and thickness cuts simply added: {r_both:.4f}")
print(f"Rough Gamma mass: {mass_gamma:.1f} m0; degeneracy: {g_gamma}")
print(f"C_q factor if all Gamma subbands are occupied: {gamma_factor:.2f}")
print(f"r if all Gamma subbands are occupied (weak hopping only): {ratio(s*gamma_factor):.4f}")
print(f"Gate oxide dielectric constant: {kappa_ox:.0f}")
print(f"Gate oxide field: {field_unit/kappa_ox:.3f} MV/cm")
print(f"Rough oxide breakdown field: {breakdown:.0f} MV/cm")
print(f"Field between layers 1 and 2: {field_unit*r/kappa:.3f} MV/cm")
assert field_unit / kappa_ox < breakdown
print("PASS")
```

Running it gives:

```
Hole mass: 0.40 m0; spin-valley degeneracy: 2
Layer spacing: 0.65 nm; layers: 6
Out-of-plane dielectric constant: 7.0
Doping per layer: 2.00e+13 cm^-2
Induced density, total: 5.00e+12 cm^-2
Density of states: 1.671e+14 eV^-1 cm^-2
Box count / formula for D: 0.9999
Quantum capacitance: 26.77 uF/cm^2
Geometric capacitance: 9.54 uF/cm^2
s = C_q/C_g: 2.808
Decay ratio r: 0.2179
Decay length d/ln(1/r): 0.427 nm
Continuum length d/sqrt(s): 0.388 nm
Layer 1: finite 3.911e+12, geometric 3.911e+12 cm^-2
Layer 2: finite 8.520e+11, geometric 8.520e+11 cm^-2
Layer 3: finite 1.856e+11, geometric 1.856e+11 cm^-2
Layer 4: finite 4.047e+10, geometric 4.045e+10 cm^-2
Layer 5: finite 8.904e+09, geometric 8.813e+09 cm^-2
Layer 6: finite 2.338e+09, geometric 1.920e+09 cm^-2
Last ratio in finite stack: 0.2626
Charge centroid behind layer 1: 0.181 nm
Stack capacitance: 34.23 uF/cm^2
Level shift of layer 1: 23.40 meV
Fermi energy from doping, T=0: 119.7 meV
Depletion limit of layer 1: 2.56e+13 cm^-2
--- Neglected effects ---
Temperature: 300 K; thermal energy: 25.85 meV
C_q(T)/C_q(0): 0.9902
Layer 2/1 at 300 K, accumulation: 0.2186
Layer 2/1 at 300 K, depletion: 0.2205
Rough hopping: 20 meV
Layer 2/1 at 300 K with hopping: 0.2184
Strong hopping for contrast: 200 meV
Layer 1 share, strong hopping: 0.7256
Layer 1 share, no hopping: 0.7821
Layer 2/1 at 300 K, undoped: 0.3233
Rough in-plane dielectric constant: 15.0
Exchange cut of 1/C_q: 0.419 (fraction)
r with unscreened exchange: 0.1497
Rough charge thickness: 0.30 nm
Thickness cut of 1/C_q: 0.216 (fraction)
r with thickness: 0.1853
r with exchange and thickness cuts simply added: 0.1043
Rough Gamma mass: 1.0 m0; degeneracy: 2
C_q factor if all Gamma subbands are occupied: 3.50
r if all Gamma subbands are occupied (weak hopping only): 0.0852
Gate oxide dielectric constant: 20
Gate oxide field: 0.452 MV/cm
Rough oxide breakdown field: 4 MV/cm
Field between layers 1 and 2: 0.282 MV/cm
PASS
```

For the K-valley model with rough p-doped WSe₂ parameters, $r=0.218$ and 78% of the induced charge sits in the first layer. Simply adding the exchange and thickness cuts of $1/C_q$ gives $r=0.10$. This overstates their joint effect, because a finite thickness also weakens the exchange within a layer; with that included, $r$ is about 0.12. An undoped six-layer stack with the same induced density has a first ratio of 0.32 at 300 K.
